# Absolutely localised orbitals: Mulliken populations and the complete-basis charge-transfer energy: test program

```python
"""
Absolutely localised molecular orbitals (ALMOs) on a donor-acceptor dimer.
Results under test:
  1. if each occupied orbital uses only basis functions of its own fragment,
     the fragment Mulliken populations equal the fragment electron numbers;
  2. E_CT = E_SCF - E_ALMO tends to zero when BOTH fragment bases become complete.
Symbols: T occupied orbitals (columns), S overlap, P = T (T'ST)^-1 T' projector
density (spin-summed density is 2P), F closed-shell Fock matrix.
Systems: H3N-BH3 (restricted Hartree-Fock, Gaussian bases) and a one-dimensional
Hartree-Fock pair with softened Coulomb forces (oscillator bases, grid reference).
In the one-dimensional pair E_SCF leaves out combinations of the joined bases with
singular values below 1e-6, which makes |E_CT| 5 to 9 per cent too small for equal
bases of N = 10 to 24. Its donor-side charges are trapezoid sums cut at the midpoint,
2e-4 to 4e-4 electrons below the exact half-line integrals.
Energies in hartree, lengths in bohr.
"""
import numpy as np
from scipy import constants
from scipy.linalg import null_space, sqrtm
from scipy.optimize import minimize
from pyscf import gto, scf

rng = np.random.default_rng(7)
KJ = constants.value("Hartree energy") * constants.N_A / 1000.0


def determinant(T, fock_energy, S):
    """Energy, its gradient with respect to T, and P for non-orthogonal orbitals."""
    inverse = np.linalg.inv(T.T @ S @ T)
    P = T @ inverse @ T.T
    energy, F = fock_energy(P)
    FT = F @ T
    return energy, 4.0 * (FT - S @ (P @ FT)) @ inverse, P


def relax_localised(fragments, fock_energy, S, gtol):
    """Minimise the energy; fragments = [(occupied, virtual, step scale), ...]."""
    def orbitals(z):
        columns, k = [], 0
        for occ, vir, scale in fragments:
            step = z[k:k + scale.size].reshape(scale.shape)
            columns.append(occ + vir @ (scale * step))
            k += scale.size
        return np.hstack(columns)

    def value_and_gradient(z):
        energy, full, _ = determinant(orbitals(z), fock_energy, S)
        parts, k = [], 0
        for occ, vir, scale in fragments:
            n = occ.shape[1]
            parts.append((scale * (vir.T @ full[:, k:k + n])).ravel())
            k += n
        return energy, np.concatenate(parts)

    start = np.zeros(sum(f[2].size for f in fragments))
    result = minimize(value_and_gradient, start, jac=True, method="BFGS",
                      options={"gtol": gtol, "maxiter": 1500})
    assert np.max(np.abs(result.jac)) < 1e-4
    return result.fun, orbitals(result.x)


# ---------------------------------------------------------------- real dimer
R_BN, R_NH, R_BH = 3.1, 1.9, 2.3
ANGLE_HNB, ANGLE_HBN = 110.0, 105.0


def dimer_atoms():
    a, b = np.radians(ANGLE_HNB), np.radians(ANGLE_HBN)
    donor, acceptor = [("N", (0.0, 0.0, 0.0))], [("B", (0.0, 0.0, R_BN))]
    for k in range(3):
        t, u = 2 * np.pi * k / 3, 2 * np.pi * k / 3 + np.pi / 3
        donor.append(("H", (R_NH * np.sin(a) * np.cos(t),
                            R_NH * np.sin(a) * np.sin(t), R_NH * np.cos(a))))
        acceptor.append(("H", (R_BH * np.sin(b) * np.cos(u),
                               R_BH * np.sin(b) * np.sin(u),
                               R_BN - R_BH * np.cos(b))))
    return donor, acceptor


def run_rhf(mol, eri=None, dm=None):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    if eri is not None:
        mf._eri = eri
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def study_molecule(basis):
    donor, acceptor = dimer_atoms()

    def build(atoms):
        return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)

    mol = build(donor + acceptor)
    nao = mol.nao_nr()
    S = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e", aosym="s8")
    repulsion = mol.energy_nuc()

    def fock_energy(P):
        J, K = scf.hf.dot_eri_dm(eri, 2.0 * P, hermi=1)
        F = h + J - 0.5 * K
        return np.sum(P * (h + F)) + repulsion, F

    ghosts_a = [("ghost-" + s, r) for s, r in acceptor]
    ghosts_d = [("ghost-" + s, r) for s, r in donor]
    cases = [(donor, donor + ghosts_a), (acceptor, ghosts_d + acceptor)]
    fragments, separate, bsse, offset, sizes = [], 0.0, 0.0, 0, []
    for atoms, atoms_with_ghosts in cases:
        mf = run_rhf(build(atoms))
        n, nocc = mf.mo_coeff.shape[0], int(round(mf.mo_occ.sum() / 2))
        C = np.zeros((nao, n))
        C[offset:offset + n] = mf.mo_coeff
        gap = mf.mo_energy[nocc:, None] - mf.mo_energy[None, :nocc]
        fragments.append((C[:, :nocc], C[:, nocc:],
                          1.0 / np.sqrt(4.0 * np.maximum(gap, 0.1))))
        dm = 2.0 * C[:, :nocc] @ C[:, :nocc].T
        in_dimer_basis = run_rhf(build(atoms_with_ghosts), eri, dm)
        bsse += in_dimer_basis.e_tot - mf.e_tot
        separate += mf.e_tot
        offset += n
        sizes.append((n, nocc))
    n_d, occ_d = sizes[0]
    n_a, occ_a = sizes[1]

    def donor_mulliken(P):
        return 2.0 * np.einsum("ij,ji->i", P, S)[:n_d].sum()

    T0 = np.hstack([f[0] for f in fragments])
    e_frozen = determinant(T0, fock_energy, S)[0]
    e_almo, T = relax_localised(fragments, fock_energy, S, 1e-5)
    P = determinant(T, fock_energy, S)[2]
    full = run_rhf(mol, eri, 2.0 * P)
    root = np.real(sqrtm(S))
    lowdin = 2.0 * np.diag(root @ P @ root)[:n_d].sum()
    mull_almo = donor_mulliken(P)
    mull_scf = donor_mulliken(full.make_rdm1() / 2.0)

    # any block-localised determinant conserves the count, optimised or not
    X = np.zeros((nao, occ_d + occ_a))
    X[:n_d, :occ_d] = rng.normal(size=(n_d, occ_d))
    X[n_d:, occ_d:] = rng.normal(size=(n_a, occ_a))
    P_random = X @ np.linalg.inv(X.T @ S @ X) @ X.T
    assert abs(donor_mulliken(P_random) - 2 * occ_d) < 1e-6
    assert abs(mull_almo - 2 * occ_d) < 1e-7
    assert abs(lowdin - 2 * occ_d) > 1e-3
    if basis == "6-31g":
        assert abs(mull_scf - 2 * occ_d) > 1e-2
    assert full.e_tot < e_almo < e_frozen
    assert bsse < 0.0

    ct = full.e_tot - e_almo
    print(f"[{basis}] basis functions NH3, BH3: {n_d}, {n_a}")
    print(f"  E_ALMO, E_SCF = {e_almo:.6f}, {full.e_tot:.6f} hartree")
    print(f"  frozen, polarisation = {e_frozen - separate:.6f}, "
          f"{e_almo - e_frozen:.6f} hartree")
    print(f"  E_CT = {ct:.6f} hartree = {ct * KJ:.1f} kJ/mol")
    print(f"  superposition error (both fragments) = {bsse:.6f} hartree")
    print(f"  NH3 Mulliken: ALMO {mull_almo:.8f}, SCF {mull_scf:.4f} electrons")
    print(f"  NH3 Loewdin: ALMO {lowdin:.4f} electrons")


print("H3N-BH3, restricted Hartree-Fock")
print(f"B-N, N-H, B-H = {R_BN}, {R_NH}, {R_BH} bohr; "
      f"HNB, HBN = {ANGLE_HNB}, {ANGLE_HBN} degrees")
for name in ("6-31g", "cc-pvdz", "aug-cc-pvdz"):
    study_molecule(name)

# ------------------------------------------------- one-dimensional model dimer
Z_D, Z_A, DISTANCE, SOFT = 2.0, 3.0, 3.0, 1.0
STEP, HALF = 0.15, 80
index = np.arange(-HALF, HALF + 1)
x = STEP * index
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3,
                   2.0 * (-1.0) ** np.abs(difference) / safe**2) / (2 * STEP**2)
repel = 1.0 / np.sqrt((x[:, None] - x[None, :])**2 + SOFT**2)
v_d = -Z_D / np.sqrt((x + DISTANCE / 2)**2 + SOFT**2)
v_a = -Z_A / np.sqrt((x - DISTANCE / 2)**2 + SOFT**2)
h_model = kinetic + np.diag(v_d + v_a)
identity = np.eye(x.size)
left_weight = np.heaviside(-x, 0.5)


def model_fock(P):
    F = h_model + np.diag(repel @ (2.0 * np.diag(P))) - P * repel
    return np.sum(P * (h_model + F)), F


def model_scf(space, P):
    """Repeated diagonalisation in the span of orthonormal columns of space."""
    for _ in range(600):
        F = model_fock(P)[1]
        C = space @ np.linalg.eigh(space.T @ F @ space)[1][:, :2]
        new = C @ C.T
        change = np.linalg.norm(new - P)
        if change < 1e-9:
            return model_fock(new)[0], new, C
        P = 0.7 * new + 0.3 * P
    raise AssertionError("model SCF did not converge")


def oscillator(centre, count):
    y = x - centre
    f = [np.pi**-0.25 * np.exp(-y**2 / 2)]
    f.append(np.sqrt(2.0) * y * f[0])
    for n in range(1, count):
        f.append(np.sqrt(2 / (n + 1)) * y * f[n] - np.sqrt(n / (n + 1)) * f[n - 1])
    return np.sqrt(STEP) * np.array(f[:count]).T


guess = np.column_stack([np.linalg.eigh(kinetic + np.diag(v))[1][:, 0]
                         for v in (v_d, v_a)])
guess = np.linalg.qr(guess)[0]
e_limit, P_limit, C_limit = model_scf(identity, guess @ guess.T)
F_limit = model_fock(P_limit)[1]
# localised orbitals: eigenvectors of position inside the occupied space
local = C_limit @ np.linalg.eigh(C_limit.T @ (x[:, None] * C_limit))[1]
side_limit = 2.0 * left_weight @ np.diag(P_limit)


def study_model(count_d, count_a):
    bases = [oscillator(-DISTANCE / 2, count_d), oscillator(DISTANCE / 2, count_a)]
    fragments, trial = [], []
    for k, B in enumerate(bases):
        assert np.allclose(B.T @ B, np.eye(B.shape[1]), atol=1e-8)
        c = B.T @ local[:, k]
        trial.append(B @ c)
        occ = (B @ c / np.linalg.norm(c))[:, None]
        vir = B @ null_space(c[None, :])
        e_vir, rotation = np.linalg.eigh(vir.T @ F_limit @ vir)
        gap = e_vir[:, None] - (occ.T @ F_limit @ occ)
        fragments.append((occ, vir @ rotation,
                          1.0 / np.sqrt(4.0 * np.maximum(gap, 0.5))))
    trial = np.column_stack(trial)
    e_trial = determinant(trial, model_fock, identity)[0]
    e_almo, T = relax_localised(fragments, model_fock, identity, 1e-7)
    P = determinant(T, model_fock, identity)[2]
    F = model_fock(P)[1]
    gradient = np.linalg.norm((identity - P) @ F @ P)
    U, s, _ = np.linalg.svd(np.hstack(bases), full_matrices=False)
    e_union = model_scf(U[:, s > 1e-6], P_limit)[0]
    # Mulliken count from the fragment-basis coefficients
    B = np.hstack(bases)
    C = np.zeros((count_d + count_a, 2))
    C[:count_d, 0] = bases[0].T @ T[:, 0]
    C[count_d:, 1] = bases[1].T @ T[:, 1]
    S = B.T @ B
    PS = C @ np.linalg.inv(C.T @ S @ C) @ C.T @ S
    mulliken = 2.0 * np.trace(PS[:count_d, :count_d])
    assert abs(mulliken - 2.0) < 1e-7
    # variational chain; 1e-8 allows for the finite optimiser threshold
    assert e_limit - 1e-8 < e_union < e_almo + 1e-8
    assert e_almo < e_trial + 1e-8
    return {"ct": e_union - e_almo, "gap": e_almo - e_limit,
            "trial_gap": e_trial - e_limit, "gradient": gradient,
            "mulliken": mulliken, "side": 2.0 * left_weight @ np.diag(P),
            "residual": np.sum((local - trial)**2), "trial": trial}


# analytic gradient against a finite difference, away from any minimum
B_test = np.hstack([oscillator(-DISTANCE / 2, 6), oscillator(DISTANCE / 2, 6)])
T_test = local + 0.1 * B_test @ rng.normal(size=(12, 2))
direction = B_test @ rng.normal(size=(12, 2))
delta = 1e-4
numeric = (determinant(T_test + delta * direction, model_fock, identity)[0]
           - determinant(T_test - delta * direction, model_fock, identity)[0])
numeric /= 2 * delta
analytic = np.sum(direction * determinant(T_test, model_fock, identity)[1])
assert abs(numeric - analytic) < 1e-5 * max(1.0, abs(analytic))

print("One-dimensional Hartree-Fock pair, two electrons per fragment")
print(f"charges donor, acceptor = {Z_D}, {Z_A} e; distance {DISTANCE} bohr; "
      f"softening {SOFT} bohr")
print(f"complete-space electronic energy = {e_limit:.8f} hartree")
print(f"complete-space charge on donor side (trapezoid sum) = {side_limit:.6f} electrons")
counts = [3, 6, 10, 16, 24]
runs = [study_model(n, n) for n in counts]
for n, r in zip(counts, runs):
    print(f"N={n}: E_CT = {r['ct']:.3e}, E_ALMO-E_limit = {r['gap']:.3e}, "
          f"E_trial-E_limit = {r['trial_gap']:.3e} hartree")
    print(f"  free gradient norm {r['gradient']:.3e} hartree; "
          f"squared residual {r['residual']:.3e}")
    print(f"  donor Mulliken {r['mulliken']:.8f}, "
          f"donor side {r['side']:.6f} electrons")
for first, second in zip(runs, runs[1:]):
    assert second["gap"] < first["gap"] + 1e-8
assert abs(runs[-1]["ct"]) < 0.01 * abs(runs[0]["ct"])
assert runs[-1]["gradient"] < runs[0]["gradient"] / 3
assert abs(runs[-1]["side"] - side_limit) < 5e-3

# completing one fragment alone must leave a finite charge-transfer energy
for pair in ((24, 3), (3, 24)):
    r = study_model(*pair)
    print(f"N donor, acceptor = {pair[0]}, {pair[1]}: E_CT = {r['ct']:.3e} hartree")
    assert abs(r["ct"]) > 10 * abs(runs[-1]["ct"])

# energy error of the projected trial state is quadratic in the residual
residual = local - runs[2]["trial"]
errors = [determinant(local - t * residual, model_fock, identity)[0] - e_limit
          for t in (1.0, 0.5, 0.25)]
ratios = [errors[0] / errors[1], errors[1] / errors[2]]
print(f"N={counts[2]}: error ratios on halving the residual = "
      f"{ratios[0]:.4f}, {ratios[1]:.4f}")
assert abs(ratios[1] - 4.0) < 0.2

print("no test failed")
```

Running it gives:

```
H3N-BH3, restricted Hartree-Fock
B-N, N-H, B-H = 3.1, 1.9, 2.3 bohr; HNB, HBN = 110.0, 105.0 degrees
[6-31g] basis functions NH3, BH3: 15, 15
  E_ALMO, E_SCF = -82.532621, -82.580419 hartree
  frozen, polarisation = 0.009155, -0.025897 hartree
  E_CT = -0.047798 hartree = -125.5 kJ/mol
  superposition error (both fragments) = -0.005333 hartree
  NH3 Mulliken: ALMO 10.00000000, SCF 9.7803 electrons
  NH3 Loewdin: ALMO 9.7053 electrons
[cc-pvdz] basis functions NH3, BH3: 29, 29
  E_ALMO, E_SCF = -82.567886, -82.623883 hartree
  frozen, polarisation = 0.031287, -0.036694 hartree
  E_CT = -0.055997 hartree = -147.0 kJ/mol
  superposition error (both fragments) = -0.005615 hartree
  NH3 Mulliken: ALMO 10.00000000, SCF 9.5694 electrons
  NH3 Loewdin: ALMO 9.5831 electrons
[aug-cc-pvdz] basis functions NH3, BH3: 50, 50
  E_ALMO, E_SCF = -82.585140, -82.628917 hartree
  frozen, polarisation = 0.055405, -0.067252 hartree
  E_CT = -0.043777 hartree = -114.9 kJ/mol
  superposition error (both fragments) = -0.001270 hartree
  NH3 Mulliken: ALMO 10.00000000, SCF 9.9061 electrons
  NH3 Loewdin: ALMO 9.7478 electrons
One-dimensional Hartree-Fock pair, two electrons per fragment
charges donor, acceptor = 2.0, 3.0 e; distance 3.0 bohr; softening 1.0 bohr
complete-space electronic energy = -8.00783478 hartree
complete-space charge on donor side (trapezoid sum) = 1.893362 electrons
N=3: E_CT = -2.488e-02, E_ALMO-E_limit = 5.006e-02, E_trial-E_limit = 5.442e-02 hartree
  free gradient norm 2.314e-01 hartree; squared residual 3.093e-02
  donor Mulliken 2.00000000, donor side 1.953989 electrons
N=6: E_CT = -7.211e-03, E_ALMO-E_limit = 8.736e-03, E_trial-E_limit = 4.489e-02 hartree
  free gradient norm 9.610e-02 hartree; squared residual 2.053e-02
  donor Mulliken 2.00000000, donor side 1.910079 electrons
N=10: E_CT = -6.022e-04, E_ALMO-E_limit = 6.778e-04, E_trial-E_limit = 2.533e-02 hartree
  free gradient norm 3.068e-02 hartree; squared residual 5.830e-03
  donor Mulliken 2.00000000, donor side 1.895423 electrons
N=16: E_CT = -6.186e-05, E_ALMO-E_limit = 6.815e-05, E_trial-E_limit = 4.225e-03 hartree
  free gradient norm 1.353e-02 hartree; squared residual 6.871e-04
  donor Mulliken 2.00000000, donor side 1.893540 electrons
N=24: E_CT = -2.451e-06, E_ALMO-E_limit = 2.698e-06, E_trial-E_limit = 3.830e-04 hartree
  free gradient norm 2.940e-03 hartree; squared residual 4.760e-05
  donor Mulliken 2.00000000, donor side 1.893370 electrons
N donor, acceptor = 24, 3: E_CT = -1.545e-02 hartree
N donor, acceptor = 3, 24: E_CT = -3.408e-02 hartree
N=10: error ratios on halving the residual = 3.9995, 4.0020
no test failed
```
